\section{Selection rule for intravalley optical deformation scattering}

A zone-centre optical phonon displaces every unit cell alike. Let $u_j$ be the amplitudes of one such mode, with $j$ running over its degenerate partners, and let $V(\mathbf u)=\sum_j u_jD_j$ be the first-order change of the one-electron Hamiltonian. The operators $D_j$ are lattice-periodic and Hermitian. The band extremum lies at $\mathbf k_0$, and $\mathbf k,\mathbf k'$ are wavevectors measured from it. The zero-order coupling is the matrix element of $D_j$ at $\mathbf k=\mathbf k'=0$. The macroscopic electric field of polar modes is excluded from $V$, so that the matrix element can be expanded in powers of $\mathbf k$ and $\mathbf k'$.

\subsection*{Problem 1. The invariance condition}

The states $\psi_a$ at $\mathbf k_0$ carry the representation $\Gamma$ of the group $G_0$ of $\mathbf k_0$, taken modulo lattice translations. The mode carries the real representation $R$ of the crystal point group. How many independent constants does $G_0$ allow in the zero-order coupling?

\paragraph{Solution.} Transforming the crystal together with its displacement pattern gives, for each $g$ in $G_0$,
\begin{equation}
P_gD_jP_g^{-1}=\sum_i D_iR_{ij}(g),\qquad P_g\psi_b=\sum_a\psi_a\Gamma_{ab}(g).
\end{equation}
Since $P_g$ is unitary, the elements $M^j_{ab}=\langle\psi_a|D_j|\psi_b\rangle$ obey
\begin{equation}
M^j_{ab}=\sum_{icd}\Gamma^*_{ca}(g)\,R_{ij}(g)\,\Gamma_{db}(g)\,M^i_{cd}.
\end{equation}
The array $M$ is therefore an invariant vector of the product $\Gamma^*\otimes R\otimes\Gamma$. The number of independent invariant vectors is the average of the character of this product over the group:
\begin{equation}
n=\frac1{|G_0|}\sum_{g\in G_0}\chi_R(g)\,|\chi_\Gamma(g)|^2 .
\label{eq:count}
\end{equation}
Hermiticity of $D_j$ makes these $n$ constants real. If $n=0$, the zero-order coupling vanishes.

Phases that fractional translations add to $\Gamma$ cancel in $|\chi_\Gamma|^2$. For a nondegenerate band $|\chi_\Gamma|^2=1$, and the rule becomes
\begin{equation}
n=\frac1{|G_0|}\sum_{g\in G_0}\chi_R(g).
\label{eq:nondeg}
\end{equation}
Thus a nondegenerate edge couples at zero order only if some nonzero displacement pattern of the mode is left unchanged by all operations of $G_0$. The orbital character of the edge has dropped out.

\subsection*{Problem 2. Where the symmetrised square enters}

Let $\mathbf k_0=0$, neglect spin, and let the degenerate states be chosen real. Show that time reversal restricts the coupling further.

\paragraph{Solution.} A static displacement leaves the Hamiltonian real, so $D_j$ has real matrix elements in the real basis. Hermiticity then gives $M^j_{ab}=M^j_{ba}$. Products $\psi_a\psi_b$ enter in symmetric combinations, which carry the symmetrised square $[\Gamma^2]$ with character $\tfrac12[\chi_\Gamma(g)^2+\chi_\Gamma(g^2)]$. The count becomes
\begin{equation}
n=\frac1{|G_0|}\sum_{g\in G_0}\chi_R(g)\,\tfrac12\left[\chi_\Gamma(g)^2+\chi_\Gamma(g^2)\right].
\label{eq:sym}
\end{equation}
At a point where $-\mathbf k_0$ is not equivalent to $\mathbf k_0$, time reversal alone relates two different valleys. The constants allowed by $G_0$ are then counted with the product $\Gamma^*\otimes\Gamma$, as in \eqref{eq:count}. If a crystal operation $g$ takes $\mathbf k_0$ to $-\mathbf k_0$, then $g$ followed by time reversal returns $\mathbf k_0$ to itself and must also leave the coupling invariant, so \eqref{eq:count} is an upper bound. For a nondegenerate edge this further condition requires equal first-order energy shifts for a displacement pattern and for its image under $g$.

\subsection*{Problem 3. Four band edges in a diamond lattice}

The optical mode of a diamond lattice is the relative displacement $\mathbf u$ of its two sublattices. Decide whether it couples at zero order to (a) a nondegenerate $s$-like edge at $\Gamma$, (b) a nondegenerate edge on the $\Delta$ axis $[100]$, (c) a nondegenerate edge at $L$ on $[111]$, and (d) a spinless threefold edge at $\Gamma$ with representation $T_{2g}$.

\paragraph{Solution.} An operation with orthogonal matrix $O$ sends $\mathbf u$ to $O\mathbf u$ if it keeps the sublattices and to $-O\mathbf u$ if it exchanges them. The resulting representation $R$ is $T_{2g}$.

(a) Twofold rotations about the cubic axes keep the sublattices. Each reverses two components of $\mathbf u$, so no nonzero $\mathbf u$ is invariant under all three, and $n=0$.

(b) The twofold rotation about $[100]$ reverses $u_y$ and $u_z$. The fourfold operation about $[100]$ exchanges the sublattices and sends $u_x$ to $-u_x$. Hence $n=0$.

(c) The operations at $L$ that keep the sublattices permute the three components of $\mathbf u$. Inversion exchanges the sublattices and gives $-(-\mathbf u)=\mathbf u$. The group average of $R$ is
\begin{equation}
\frac1{|G_0|}\sum_gR(g)=\frac13\begin{pmatrix}1&1&1\\1&1&1\\1&1&1\end{pmatrix},
\end{equation}
the projector on $[111]$. Time reversal takes $L$ to an equivalent point and leaves $\mathbf u$ unchanged, so it adds no condition. Hence $n=1$: symmetry allows displacement along the valley axis to couple and forbids it for displacement perpendicular to the axis.

(d) All representations involved are even under inversion, so the 24 proper rotations suffice. In the class order $E,8C_3,3C_2,6C_4,6C_2'$ the characters of $T_{2g}$ are $3,0,-1,-1,1$ and those of $[T_{2g}^2]$ are $6,0,2,0,2$. Equation \eqref{eq:sym} gives $n=(18-6+12)/24=1$. In the basis $(yz,zx,xy)$ the allowed coupling is
\begin{equation}
V(\mathbf u)=d_0\begin{pmatrix}0&u_z&u_y\\u_z&0&u_x\\u_y&u_x&0\end{pmatrix},
\end{equation}
with one real constant $d_0$.

\subsection*{Problem 4. The K valley of a MoS$_2$ monolayer}

The layer has point group $D_{3h}$, with one Mo atom in the mirror plane and two S atoms above each other on either side of it. Find the zone-centre optical modes and the zero-order selection rule at K.

\paragraph{Solution.} The character of all displacements is the number of atoms that stay on their own sublattice times the character of a vector. The six classes give $3,3,1,1,1,3$ atoms and vector characters $3,0,-1,1,-2,1$.

\begin{center}
\begin{tabular}{lrrrrrr}
 & $E$ & $2C_3$ & $3C_2'$ & $\sigma_h$ & $2S_3$ & $3\sigma_v$\\
\hline
$A_1'$ & 1 & 1 & 1 & 1 & 1 & 1\\
$A_2''$ & 1 & 1 & $-1$ & $-1$ & $-1$ & 1\\
$E'$ & 2 & $-1$ & 0 & 2 & $-1$ & 0\\
$E''$ & 2 & $-1$ & 0 & $-2$ & 1 & 0\\
displacements & 9 & 0 & $-1$ & 1 & $-2$ & 3
\end{tabular}
\end{center}

Reduction gives $A_1'+2A_2''+2E'+E''$, which accounts for all nine displacements. Removing the uniform translations $A_2''+E'$ leaves the optical modes
\begin{equation}
A_1'+A_2''+E'+E''.
\end{equation}
In the homopolar mode $A_1'$ the Mo atom rests and the S atoms move by $+u$ and $-u$ along the normal, away from the Mo plane for $u>0$.

The operations $C_2'$ and $\sigma_v$ exchange K and $-$K. The group of K is therefore $C_{3h}$, with elements $E,C_3,C_3^2,\sigma_h,S_3,S_3^{-1}$. They are rotations about one axis, a reflection perpendicular to it, and their products, so they commute, with spin included as well. The representations are one-dimensional, and, barring accidental degeneracy, the edge at K is nondegenerate. Equation \eqref{eq:nondeg} reads
\begin{equation}
n=\tfrac16\left[\chi(E)+2\chi(C_3)+\chi(\sigma_h)+2\chi(S_3)\right],
\end{equation}
which gives
\begin{equation}
n(A_1')=1,\qquad n(A_2'')=n(E')=n(E'')=0 .
\label{eq:krule}
\end{equation}
Time reversal combined with $C_2'$ or $\sigma_v$ also returns K to itself. The $A_1'$ displacement is unchanged by $C_2'$ and $\sigma_v$, so its constant remains allowed. Of the four optical modes, the homopolar one alone has a symmetry-allowed zero-order intravalley coupling at K. Its constant is the optical deformation potential $D=\partial E_{\mathrm K}/\partial u$ at $u=0$, an energy per length.

\subsection*{Problem 5. The first order in wavevector}

Find the first-order terms for the $A_1'$ and $E'$ modes at K, without spin. Let $\mathbf w$ be the in-plane displacement of the S pair relative to Mo, which is the $E'$ optical mode. The projection of one Mo--S bond points along $y$, and K lies on the $x$ axis.

\paragraph{Solution.} A first-order term contains either the gradient of the displacement field or the operator $\boldsymbol\kappa=-i\nabla$ acting on the envelope function at K. Both are in-plane vectors under $C_3$. A scalar $u$ multiplied by a vector contains no $C_3$ invariant, so the $A_1'$ matrix element is $D$ plus terms of second order.

For $E'$, the combinations $w_x\pm iw_y$ and the corresponding combinations of the other vector acquire phases $e^{\pm2\pi i/3}$. Invariant products pair opposite phases. They are the scalar product and the $z$ component of the vector product, so four terms remain:
\begin{equation}
\nabla\cdot\mathbf w,\quad(\nabla\times\mathbf w)_z,\quad\mathbf w\cdot\boldsymbol\kappa,\quad(\mathbf w\times\boldsymbol\kappa)_z .
\end{equation}
The reflection $x\to-x$ followed by time reversal returns K to itself. It maps $(\kappa_x,\kappa_y)$ to $(\kappa_x,-\kappa_y)$ and $(w_x,w_y)$ to $(-w_x,w_y)$, while the gradient changes as $(\partial_x,\partial_y)\to(-\partial_x,\partial_y)$. The second and third terms change sign and drop out. With real constants $\alpha$ and $\delta$, and the operator product symmetrised,
\begin{equation}
V_1=\alpha\,\nabla\cdot\mathbf w+\tfrac{\delta}{2}\left[(\mathbf w\times\boldsymbol\kappa)_z-(\boldsymbol\kappa\times\mathbf w)_z\right].
\end{equation}
For a wave $\mathbf w=\mathbf e\,e^{i\mathbf q\cdot\mathbf r}$ with $\mathbf q=\mathbf k'-\mathbf k$ this gives
\begin{equation}
M_{\mathbf e}(\mathbf k',\mathbf k)=i\alpha\,\mathbf q\cdot\mathbf e+\tfrac{\delta}{2}\left[\mathbf e\times(\mathbf k+\mathbf k')\right]_z .
\label{eq:linear}
\end{equation}
The coupling forbidden at zero order thus starts linearly here. Linear order is the earliest possible start, and symmetry can postpone it further: for the $s$-like $\Gamma$ edge of Problem 3, inversion reverses $\mathbf k$ and $\mathbf k'$ but keeps $\mathbf u$, so linear terms vanish too.

\subsection*{Problem 6. A two-band model}

Place one orbital on Mo with energy $\Delta$ and one mirror-even orbital on the S pair with energy $-\Delta$. Nearest neighbours are coupled by an isotropic hopping $t$. Its derivative with respect to the in-plane projection $d=a/\sqrt3$ of the bond is $t'$. Verify the rule for the upper band and find $\delta$.

\paragraph{Solution.} The projected bonds are $\boldsymbol\delta_1=d(0,1)$, $\boldsymbol\delta_2=d(-\tfrac{\sqrt3}2,-\tfrac12)$ and $\boldsymbol\delta_3=d(\tfrac{\sqrt3}2,-\tfrac12)$. At $\mathbf K=(4\pi/3a,0)$ their Bloch phases are $0$, $-2\pi/3$ and $2\pi/3$. A uniform $\mathbf w$ changes the hoppings to $t+t'\,\mathbf w\cdot\boldsymbol\delta_j/d$. To first order the off-diagonal element is
\begin{equation}
f=\tfrac32\left[td(-k_x+ik_y)+t'(w_y+iw_x)\right].
\end{equation}
The upper band has energy $\sqrt{\Delta^2+|f|^2}$. To second order in the small quantities this equals
\begin{equation}
E=\Delta+\frac{9}{8\Delta}\left[t^2d^2k^2+t'^2w^2+2tt'd\,(w_xk_y-w_yk_x)\right].
\end{equation}
At $\mathbf k=0$ there is no term linear in $\mathbf w$, in accordance with \eqref{eq:krule}. The mixed term has the form of the $\delta$ term in \eqref{eq:linear}. Comparing the $k^2$ term with $\hbar^2k^2/2m$ gives
\begin{equation}
m=\frac{4\hbar^2\Delta}{9t^2d^2},\qquad
\delta=\frac{9tt'd}{4\Delta}=-\beta\,\frac{\hbar^2}{md^2},\qquad
\beta=-\frac{d\,t'}{t}.
\label{eq:delta}
\end{equation}

The $A_1'$ displacement changes all three hoppings equally. Their sum with the phases at K stays zero, and the edge follows the Mo orbital energy $\varepsilon$. Hence $D=\partial\varepsilon/\partial u$, which no symmetry sets to zero.

\subsection*{Problem 7. Scattering rates}

Find the total scattering-out rates for the allowed and the forbidden mode. Assume a parabolic isotropic valley, empty final states, conserved spin, and phonons in equilibrium with a frequency independent of $\mathbf q$.

\paragraph{Solution.} Let $A_c=\sqrt3a^2/2$ be the cell area. The kinetic energy per area is $\tfrac12\mu\dot u^2$ for $A_1'$ and $\tfrac12\mu'\dot{\mathbf w}^2$ for $E'$, with
\begin{equation}
\mu=\frac{2m_{\mathrm S}}{A_c},\qquad
\mu'=\frac{2m_{\mathrm S}m_{\mathrm{Mo}}}{(2m_{\mathrm S}+m_{\mathrm{Mo}})A_c}.
\end{equation}
In a layer of area $\mathcal A$ the squared phonon amplitude is $\hbar/(2\mu\mathcal A\omega)$, times $N$ for absorption or $N+1$ for emission, where $N=1/(e^{\hbar\omega/k_BT}-1)$. The final density of states per area, for one spin and one valley, is $m/2\pi\hbar^2$. The golden rule gives
\begin{equation}
\Gamma_0(E)=\frac{mD^2}{2\hbar^2\mu\omega}\left[N+(N+1)\,\theta(E-\hbar\omega)\right].
\label{eq:rate0}
\end{equation}

For $E'$, take both polarisations at one frequency $\omega'$ with occupation $N'$. The two terms of \eqref{eq:linear} are imaginary and real, so they do not interfere:
\begin{equation}
\sum_{\mathbf e}|M_{\mathbf e}|^2=\alpha^2|\mathbf k'-\mathbf k|^2+\tfrac14\delta^2|\mathbf k'+\mathbf k|^2 .
\end{equation}
The average over the angle between $\mathbf k$ and $\mathbf k'$ is $\Xi^2(k^2+k'^2)$ with $\Xi^2=\alpha^2+\delta^2/4$. Energy conservation gives $k^2+k'^2=2m(2E\pm\hbar\omega')/\hbar^2$, with the upper sign for absorption. Hence
\begin{equation}
\Gamma_1(E)=\frac{m^2\Xi^2}{\hbar^4\mu'\omega'}\left[N'(2E+\hbar\omega')+(N'+1)(2E-\hbar\omega')\,\theta(E-\hbar\omega')\right].
\label{eq:rate1}
\end{equation}
Within each open channel the allowed rate is independent of $E$, whereas the forbidden rate grows linearly with $E$.

\subsection*{Problem 8. Application to the homopolar mode}

Evaluate both rates for electrons in the K valley of a MoS$_2$ monolayer at 300 K, at energies of 25 meV and 100 meV above the edge.

\paragraph{Solution.} The layer is assigned the compiled lattice constant of 2H bulk MoS$_2$, $a=$ 3.16 \AA\ at 300 K (arXiv:1605.07067). With masses of 95.95 amu for Mo and 32.06 amu for S, the densities are $\mu=$ 1.23 × 10⁻⁶ kg/m$^2$ and $\mu'=$ 7.38 × 10⁻⁷ kg/m$^2$.

The remaining parameters are assumed and define a model valley: $m=$ 0.5 $m_e$, $D=$ 5 eV/\AA, a phonon energy of 50 meV for both modes, $\alpha=$ 3 eV and $\beta=$ 2. Equation \eqref{eq:delta} then gives $\delta=$ −9.16 eV, so that $\Xi=$ 5.47 eV. The phonon occupation is 0.169.

The lower energy lies below the emission threshold, so absorption alone contributes there. At the higher energy both processes contribute.

\begin{center}
\begin{tabular}{lcc}
$E$ (meV) & $\Gamma_0$, $A_1'$ (s$^{-1}$) & $\Gamma_1$, $E'$ (s$^{-1}$)\\
\hline
25 & 2.37 × 10¹² & 6.23 × 10¹⁰\\
100 & 1.88 × 10¹³ & 8.02 × 10¹¹
\end{tabular}
\end{center}

The ratio $\Gamma_1/\Gamma_0$ is 0.026 at the lower energy and 0.043 at the higher one. In this model the forbidden mode contributes less than a tenth of the allowed rate at both energies.

The value of $D$ belongs to the amplitude $u$ of each S atom. If \eqref{eq:rate0} is written with the total areal density $\rho=(m_{\mathrm{Mo}}+2m_{\mathrm S})/A_c$ in place of $\mu$, the same rate requires $D_\rho=D\sqrt{\rho/\mu}$, here 7.90 eV/\AA.

For the K valley the selection rule thus gives
\begin{equation}
M_{A_1'}=D+O(k^2,kk',k'^2),\qquad M_{E'}=O(k,k'),
\end{equation}
and the homopolar mode enters the intravalley rate through the constant deformation potential $D$.